# Depinning at a hard-soft interface and in graded media

**Conventions.** All quantities vary along $z$, the normal of a flat interface. The easy axis lies in the interface plane, and the magnetisation turns in that plane, so $M_z=0$ and $\nabla\cdot\mathbf M=0$: the wall carries no magnetostatic charge. $\theta$ is the angle between the magnetisation and the internal field $H>0$, which points along the easy axis. The energy per area is

$$E=\int\left[A\theta'^2+K\sin^2\theta-\mu_0M_sH\cos\theta\right]dz ,$$

with exchange stiffness $A$, uniaxial constant $K>0$ (or $K=0$ in a soft limit) and magnetisation $M_s$. Thermal activation is left out. Soft phase (index s) fills $z<0$, hard phase (index h) fills $z>0$. Far left $\theta=0$ (reversed, along the field); far right $\theta=\pi$ (not yet reversed). "Soft" and "hard" are defined by

$$A_sK_s<A_hK_h .$$

Ratios and reduced field:

$$e_K=\frac{K_s}{K_h},\quad e_A=\frac{A_s}{A_h},\quad e_M=\frac{M_s^{\rm soft}}{M_s^{\rm hard}},\quad H_K=\frac{2K_h}{\mu_0M_h},\quad h=\frac{H}{H_K}.$$

Below, $M_s$ with a phase index is written $M_s\to M_{\rm s}^{\rm soft}\equiv M_1$ and $M_s^{\rm hard}\equiv M_h$. Plain $M_s$ is used where the magnetisation is uniform.

## Problem 1: first integrals

Find $\theta'^2$ as a function of $\theta$ in each phase.

**Solution.** Inside one phase the Euler-Lagrange equation is

$$A\theta''=K\sin\theta\cos\theta+\frac12\,\mu_0M_sH\sin\theta .$$

Multiply by $2\theta'$ and integrate:

$$A\theta'^2=K\sin^2\theta-\mu_0M_sH\cos\theta+C .$$

The constant follows from the far end, where $\theta'=0$.

Soft side, $\theta\to0$, so $C=\mu_0M_1H$:

$$A_s\theta'^2=f_s,\qquad f_s=K_s\sin^2\theta+\mu_0M_1H(1-\cos\theta).$$

Hard side, $\theta\to\pi$, so $C=-\mu_0M_hH$:

$$A_h\theta'^2=f_h,\qquad f_h=K_h\sin^2\theta-\mu_0M_hH(1+\cos\theta).$$

Each $f$ is the energy density measured from the uniform state at that end.

Two consequences:

- Near $\theta=\pi$, set $\varphi=\pi-\theta$. Then $f_h\approx(K_h-\mu_0M_hH/2)\varphi^2$. The unreversed hard phase is locally stable for $H<H_K$.
- In a uniform hard phase a complete wall would have to reach $\theta=0$, where $f_h=-2\mu_0M_hH<0$. No static wall exists there for $H>0$. Once the wall has left the interface region, it runs.

## Problem 2: matching at the interface

Let $\theta$ be continuous at $z=0$, with no anisotropy of the interface itself. Find the field that holds a wall whose angle at the interface is $\theta_0$.

**Solution.** Vary $\theta_0$. The boundary terms of the two half-spaces give

$$\delta E=2\left[A_s\theta'(0^-)-A_h\theta'(0^+)\right]\delta\theta_0 .$$

Equilibrium requires $A\theta'$ to be continuous. The slope itself jumps if $A_s\ne A_h$. Squaring gives

$$A_sf_s(\theta_0)=A_hf_h(\theta_0).$$

Write $c=\cos\theta_0$ and divide by $A_hK_h$. With $\mu_0M_hH=2K_hh$ and $\mu_0M_1H=2K_he_Mh$,

$$e_A\left[e_K(1-c^2)+2e_Mh(1-c)\right]=(1-c^2)-2(1+c)h.$$

Collect the terms in $h$:

$$h(\theta_0)=\frac{1-e_Ke_A}{2}\;\frac{1-c^2}{(1+c)+e_Ae_M(1-c)} .$$

The left side of the matching condition is not negative, so $f_h(\theta_0)\ge0$, or $h\le(1-c)/2$. From $\theta_0$ up to $\pi$ the quantity $1-\cos\theta$ grows, so $f_h\ge0$ holds along the whole hard tail. The matched profile therefore exists.

## Problem 3: the depinning field

Find the largest field that still has a static wall, and decide which static wall is stable below it.

**Solution.** Put $u=1+c$, $v=1-c$, $u+v=2$ and $m=e_Ae_M$. Then

$$h=\frac{1-e_Ke_A}{2}\left[\frac1v+\frac mu\right]^{-1}.$$

By the Cauchy-Schwarz inequality,

$$(u+v)\left(\frac mu+\frac1v\right)\ge(1+\sqrt m)^2 ,$$

with equality at $u/v=\sqrt m$. The bracket is thus at least $(1+\sqrt m)^2/2$, and

$$\boxed{H_p=H_K\,\frac{1-e_Ke_A}{\left(1+\sqrt{e_Ae_M}\right)^2}}\qquad \tan^2\frac{\theta_p}{2}=\frac vu=\frac{1}{\sqrt{e_Ae_M}} ,$$

where $\theta_p$ is the interface angle at depinning.

*Stability.* For a given $\theta_0$ use $A\theta'^2+f\ge2\sqrt{Af}\,\theta'$ for a rising profile, with equality when the first integral holds. The minimum energy at fixed $\theta_0$ is

$$E(\theta_0)=2\int_0^{\theta_0}\!\sqrt{A_sf_s}\,d\theta+2\int_{\theta_0}^{\pi}\!\sqrt{A_hf_h}\,d\theta ,$$

$$\frac{dE}{d\theta_0}=2\left[\sqrt{A_sf_s}-\sqrt{A_hf_h}\right]_{\theta_0}.$$

Its sign is the sign of

$$g=2(u+mv)h-(1-e_Ke_A)uv .$$

As a function of $c$, $g$ is an upward parabola. For $0<h<h_p=H_p/H_K$ it has two roots and is negative between them. Going up in $\theta_0$, $g$ changes from negative to positive at the larger angle. That root is the energy minimum; the smaller angle is the barrier.

At $h\to0$ the stable root tends to $\theta_0=\pi$: the turn from $0$ to $\pi$ lies in the soft phase. As the field rises, $\theta_0$ falls and the wall enters the hard phase. At $h_p$ minimum and barrier merge. Above it no static wall is left.

Since $1-e_Ke_A\le1$ and the denominator exceeds 1, $H_p<H_K$. The wall breaks free while the unreversed hard phase is still locally stable.

## Problem 4: symmetric form and limits

Write $H_p$ in the constants of the two phases, and take equal $A$ and $M_s$.

**Solution.** Insert the ratios and multiply numerator and denominator by $A_hM_h$:

$$\mu_0H_p=\frac{2\,(A_hK_h-A_sK_s)}{\left(\sqrt{A_hM_h}+\sqrt{A_sM_1}\right)^2}.$$

The denominator is unchanged when the phases swap places; the numerator changes sign. The product $AK$ therefore decides which phase traps the wall. The wall energy at zero field says the same:

$$\gamma=\int_0^\pi2\sqrt{AK}\sin\theta\,d\theta=4\sqrt{AK}.$$

The wall rests where $\gamma$ is lower. At fixed $A$ and $K$, a larger magnetisation of either phase lowers $H_p$.

Equal $A$ and $M_s$:

$$H_p=\frac{H_K}{4}(1-e_K),\qquad \theta_p=\frac\pi2 .$$

For $K_s=0$ this is $H_K/4$.

## Problem 5: force balance for any profile $K(z)$

Let $A$ and $M_s$ be uniform and let $K(z)$ vary. Relate $H$ to the wall profile, and bound the depinning field for a $K$ that rises monotonically from $0$ to $K_{\max}$.

**Solution.** Differentiate the former constant of motion and use the Euler-Lagrange equation:

$$\frac{d}{dz}\left[A\theta'^2-K\sin^2\theta+\mu_0M_sH\cos\theta\right]=-K'(z)\sin^2\theta .$$

Integrate from the end with $\theta=0$ to the end with $\theta=\pi$:

$$2\mu_0M_sH=\int K'(z)\sin^2\theta(z)\,dz .$$

The left side is the field pressure on the wall. The right side is the restoring pressure of the anisotropy gradient.

*Sharp step.* $K'=(K_h-K_s)\,\delta(z)$, with $\delta(z)$ the Dirac function, gives

$$2\mu_0M_sH=(K_h-K_s)\sin^2\theta_0 .$$

This agrees with $h(\theta_0)$ of Problem 2 at $e_A=e_M=1$. Its maximum, at $\theta_0=\pi/2$, is the result of Problem 4.

*Bound.* With $K'\ge0$ and $\sin^2\theta\le1$,

$$2\mu_0M_sH\le K_{\max}\quad\Rightarrow\quad H\le\frac{K_{\max}}{2\mu_0M_s}=\frac{H_K}{4},\qquad H_K=\frac{2K_{\max}}{\mu_0M_s}.$$

The sharp step with $K_s=0$ reaches the bound. Grading cannot raise the depinning field above it.

## Problem 6: slow grading

Let $K$ change little across the wall. Find $H_p$ for $K=K_{\max}(z/L)^2$ on $0\le z\le L$, with uniform $A$ and $M_s$. Show that this profile has the lowest $H_p$ for given $L$ and $K_{\max}$.

**Solution.** In the slow limit the wall at $z_0$ has the local energy $\gamma(z_0)=4\sqrt{AK(z_0)}$. A shift $dz_0$ turns a slice from $\theta=\pi$ to $\theta=0$ and gains $2\mu_0M_sH\,dz_0$. Balance gives

$$H(z_0)=\frac{1}{2\mu_0M_s}\frac{d\gamma}{dz_0},\qquad H_p=\frac{2\sqrt A}{\mu_0M_s}\,\max_z\frac{d\sqrt K}{dz}.$$

For the parabola $\sqrt K=\sqrt{K_{\max}}\,z/L$, and the slope is constant:

$$\boxed{H_p=\frac{2\sqrt{AK_{\max}}}{\mu_0M_sL}}$$

In terms of the wall parameter $\delta_m=\sqrt{A/K_{\max}}$ this is $H_p=H_K\,\delta_m/L$.

*Lowest field.* The largest slope of $\sqrt K$ is at least its mean slope $\sqrt{K_{\max}}/L$. Equality needs a constant slope, which is the parabola.

*Consistency.* The bound of Problem 5 requires $\delta_m/L\le1/4$. The slow-grading formula cannot hold for $L<4\delta_m$.

## Problem 7: a wall of finite width on the parabola

Continue the parabola along the whole axis, $K=\kappa z^2$ with $\kappa=K_{\max}/L^2$. Use the trial wall $\theta=2\arctan e^{(z-z_0)/\delta}$ and minimise over $\delta$. Find the field that holds the wall centre at $z_0>0$.

**Solution.** Here $\sin\theta=\operatorname{sech}[(z-z_0)/\delta]$ and $\theta'=\sin\theta/\delta$. With $\int\operatorname{sech}^2x\,dx=2$ and $\int x^2\operatorname{sech}^2x\,dx=\pi^2/6$ over the whole axis, exchange and anisotropy give

$$E_w=2\left(\frac{A}{\delta}+\kappa\delta z_0^2\right)+\frac{\pi^2}{6}\kappa\delta^3 .$$

The trial wall is symmetric about $z_0$, so the field adds $-2\mu_0M_sHz_0$ up to a constant.

Minimum in $\delta$:

$$\frac{A}{\delta^2}=\kappa z_0^2+\frac{\pi^2}{4}\kappa\delta^2 .$$

Set $\delta=r\sqrt{A/\kappa}/z_0$ and $\epsilon=A/(\kappa z_0^4)$. Then $\frac{\pi^2\epsilon}{2}r^4+2r^2-2=0$, with the positive root

$$r=\sqrt{\frac{2}{1+\sqrt{1+\pi^2\epsilon}}}.$$

Balance in $z_0$: $2\mu_0M_sH=4\kappa\delta z_0$, so

$$H(z_0)=r(z_0)\,\frac{2\sqrt{AK_{\max}}}{\mu_0M_sL}.$$

Since $\epsilon$ falls with $z_0$, $r$ rises towards 1. The wall climbs continuously through stable equilibria, and the trial field approaches the result of Problem 6 from below. At $z_0=L$, $\epsilon=(\delta_m/L)^2$: the slow limit is the limit $L\gg\delta_m$.

## Problem 8: Sm-Co cell with a Cu-containing boundary phase

A wall lies in the boundary phase (index b) and is pushed by the field into the next cell (index c). Treat both as half-spaces with a sharp face between them and with the easy axis in that face. All constants in the table are assumed parameters of a model magnet of this kind.

| Phase | $K$ (J/m³) | $A$ (J/m) | $M_s$ (A/m) |
|---|---|---|---|
| cell | 3 × 10⁶ | 14 × 10⁻¹² | 10⁶ |
| boundary | 2 × 10⁶ | 8 × 10⁻¹² | 0.6 × 10⁶ |

(a) Find the depinning field. (b) Vary $K_b$ at fixed $A_b$ and $M_b$. (c) Find how much boundary width the half-space solution uses.

**Solution.** (a) The ratios are $e_K=$ 0.667, $e_A=$ 0.571 and $e_M=$ 0.600. Their product $e_Ke_A=$ 0.381 is below 1, so the boundary phase is the trap. The anisotropy field of the cell is $\mu_0H_K=$ 6.00 T. Problem 3 gives

$H_p/H_K=$ 0.246, or $\mu_0H_p=$ 1.48 T.

At depinning the angle at the face is $\theta_p=$ 105 degrees.

(b) The symmetric form reads

$$B(K_b)=\frac{2(A_cK_c-A_bK_b)}{\left(\sqrt{A_cM_c}+\sqrt{A_bM_b}\right)^2}.$$

It is linear in $K_b$. For $B>0$ the wall is held in the boundary phase. For $B<0$ the roles are swapped: the wall is held in the cell, in front of the boundary, and depins at $\mu_0H_p=|B|$. The values of $K_b$ are again assumed.

| $K_b$ (J/m³) | $B$ (T) | wall held in |
|---|---|---|
| 1 × 10⁶ | 1.93 | boundary |
| 2 × 10⁶ | 1.48 | boundary |
| 4 × 10⁶ | 0.568 | boundary |
| 8 × 10⁶ | −1.25 | cell |

Pinning at the face vanishes at $K_b=A_cK_c/A_b=$ 5.25 × 10⁶ J/m³, where the two wall energies are equal. This value is larger than $K_c$, because the model boundary has the lower stiffness. In the model, a change of boundary composition that moves $K_b$ away from this value in either direction strengthens the pinning, as long as $A_b$ and $M_b$ stay fixed.

(c) In the boundary phase $dz=\sqrt{A_b/f_b}\,d\theta$. With $q=\mu_0M_bH_p/2$,

$$f_b=4\sin^2\frac\theta2\left(K_b\cos^2\frac\theta2+q\right).$$

Substitute $y=\cos(\theta/2)$. The distance from the face to the place where the angle has dropped to $\theta_1$ is

$$w=\sqrt{\frac{A_b}{K_b+q}}\left[\operatorname{artanh}Y(\theta_1)-\operatorname{artanh}Y(\theta_p)\right],\qquad Y=y\sqrt{\frac{K_b+q}{K_by^2+q}} .$$

For $\theta_1=$ 0.1 rad, $w=$ 5.78 nm. A boundary phase at least this wide contains the turn from $\theta_p$ down to $\theta_1$. The field in (a) belongs to the premise that the far side of the wall has relaxed to $\theta=0$ inside the boundary phase.

## Problem 9: the same cell with a graded boundary

Replace the sharp face by a gradient. At the centre of the boundary phase $K=0$; from there $K$ rises as $K_c(z/L)^2$ to the cell value over an assumed length $L=$ 20 nm. Let $A$ and $M_s$ have the cell values throughout. Compare with a sharp step from $K=0$ to $K_c$.

**Solution.** The wall parameter of the cell is $\delta_m=\sqrt{A_c/K_c}=$ 2.16 nm, so $L>4\delta_m$, as Problem 6 requires.

- Sharp step: $\mu_0H_K/4=$ 1.50 T.
- Parabola, slow limit: $\mu_0H_p=2\sqrt{A_cK_c}/(M_cL)=$ 0.648 T.

The ratio of graded to sharp is $4\delta_m/L=$ 0.432. In the slow limit the depinning field falls as $1/L$.

The finite wall width enters through Problem 7. With the parabola continued past $z=L$, the field that brings the wall centre to $z=L$ is the slow-limit value times $r=$ 0.986, which is 0.639 T.

For this model magnet, strong pinning calls for a step in $AK$ that is both large and sharp: the height sets the numerator of $H_p$, and a gradient longer than $4\delta_m$ gives part of the field away.